# Optimum interlayer thickness for a pinned metal–semiconductor contact

A metal placed directly on a semiconductor often gives a higher Schottky barrier than its work function suggests. Metal wavefunctions leak into the semiconductor gap, and the resulting gap states hold the Fermi level near their neutrality level. An insulating layer weakens this leakage and can lower the barrier, but every electron carried by the contact must then tunnel through the layer. How thick should the layer be?

## Back-of-envelope estimate

Take an n-type semiconductor. Let $\phi_\infty$ be the barrier without pinning, and let $\Delta$ be the amount by which complete pinning would raise it. Once pinning is weak, suppose the remaining excess barrier is $\Delta\gamma e^{-t/\lambda}$, where $t$ is the thickness, $\lambda$ the decay length of the gap-state density and $\gamma$ the dimensionless pinning strength at $t=0$. Thermionic emission makes the resistance proportional to $e^{\phi_B/k_BT}$, and tunnelling multiplies it by $e^{\beta t}$. The exponent to minimize is

$$
\frac{\Delta\gamma}{k_BT}e^{-t/\lambda}+\beta t .
$$

Setting its derivative to zero gives

$$
\frac{\Delta\gamma}{\lambda k_BT}e^{-t/\lambda}=\beta
\quad\Rightarrow\quad
t\approx\lambda\ln(\gamma A),\qquad
A=\frac{\Delta}{\beta\lambda k_BT}.
$$

For the Cr/SiO$_2$/n-Si parameters introduced below, $\lambda=0.0819$ nm, $\gamma=10.86$ and $A=14.49$, so $t\approx0.41$ nm, about one molecular layer. This argument assumes weak pinning at the optimum. It cannot say whether the minimum beats a bare contact, because the bare contact is strongly pinned.

## The barrier saturates

Let $\phi_N$ be the barrier at which the gap states are neutral, so $\Delta=\phi_N-\phi_\infty$, and take $\Delta>0$. The unpinned barrier is $\phi_\infty=W-\chi$, with $W$ the metal work function and $\chi$ the electron affinity.

If $\phi_B<\phi_N$, the Fermi level lies above the neutrality level by $\phi_N-\phi_B$. For a density $D$ of gap states per area and energy, taken constant over this interval, the states hold $D(\phi_N-\phi_B)$ extra electrons per area. Their negative charge, with its positive image on the metal at distance $d_0$, raises the electron energy on the semiconductor side. Hence

$$
\phi_B=\phi_\infty+\frac{e^2Dd_0}{\varepsilon_0}(\phi_N-\phi_B).
$$

With $D=D_0e^{-t/\lambda}$, define

$$
g=\gamma e^{-t/\lambda},\qquad \gamma=\frac{e^2D_0d_0}{\varepsilon_0}.
$$

Collecting the terms in $\phi_B$ gives $(1+g)\phi_B=\phi_\infty+g\phi_N$. Substituting $\phi_N=\phi_\infty+\Delta$,

$$
\phi_B(t)=\phi_\infty+\Delta\frac{g}{1+g}.
$$

The gap-state density decays exponentially, but the barrier follows it only when $g\ll1$. For $g\gg1$ the barrier stays close to $\phi_N$, and removing some of the states changes the barrier little. The resistance is more sensitive, since a barrier shift of only $k_BT$ changes it by a factor of $e$. This base model holds $d_0$ fixed and neglects depletion charge.

## The two decay rates

In an oxide barrier of height $U$, a wave of effective mass $m$ decays as $e^{-\kappa x}$, with $\kappa=\sqrt{2mU}/\hbar$. Probabilities decay twice as fast. Carriers near the semiconductor band edge see the conduction-band offset $U_c$, so

$$
\beta=\frac{2\sqrt{2mU_c}}{\hbar}.
$$

Gap states at the Fermi energy lie deeper below the oxide band. For an untilted oxide their barrier is $U_c+\phi_\infty$, hence

$$
\frac1\lambda=\frac{2\sqrt{2m(U_c+\phi_\infty)}}{\hbar},
\qquad
\beta\lambda=\sqrt{\frac{U_c}{U_c+\phi_\infty}} .
$$

In this model the two exponentials are therefore not independent. When $U_c$ is much larger than $\phi_\infty$, the two rates are nearly equal, and a layer that blocks gap states quickly also blocks current quickly. A small offset separates them: as $U_c\to0$, $\beta$ vanishes while $1/\lambda$ stays finite.

## The resistance scale

Near zero bias, the conductance per area of one ellipsoidal valley is the thermal flux weighted by $-\partial f/\partial E=f/k_BT$, valid for non-degenerate carriers at the barrier top. Let $x$ be the contact normal. Before tunnelling is included,

$$
G=\frac{e^2e^{-\phi_B/k_BT}}{4\pi^3k_BT}
\int_{k_x>0}\!d^3k\,\frac{\hbar k_x}{m_x}
\exp\!\left[-\sum_i\frac{\hbar^2k_i^2}{2m_ik_BT}\right].
$$

The integral over $k_x$ is $k_BT/\hbar$. Each transverse Gaussian gives $\sqrt{2\pi m_ik_BT}/\hbar$. Multiplying these factors,

$$
G=\frac{e^2k_BT\sqrt{m_ym_z}}{2\pi^2\hbar^3}e^{-\phi_B/k_BT}.
$$

On a (001) silicon face, two valleys have both transverse masses equal to $m_t$, and four have one $m_t$ and one $m_l$. Their sum replaces $\sqrt{m_ym_z}$ by $2m_t+4\sqrt{m_tm_l}$, which is 2.106 electron masses for rough silicon values. Writing the total as $G=(eA^*T/k_B)e^{-\phi_B/k_BT}$ defines the effective Richardson constant $A^*$. With an energy-independent tunnelling factor $e^{-\beta t}$, the contact resistivity is

$$
\rho(t)=\rho_0\exp\!\left[\frac{\phi_B(t)}{k_BT}+\beta t\right],
\qquad \rho_0=\frac{k_B}{eA^*T}.
$$

## Finding the minimum

Since $dg/dt=-g/\lambda$ and $d[g/(1+g)]/dg=1/(1+g)^2$,

$$
\frac{d\ln\rho}{dt}
=\beta-\frac{\Delta}{\lambda k_BT}\frac{g}{(1+g)^2}.
$$

This vanishes when

$$
\frac{g}{(1+g)^2}=\frac1A
\quad\Rightarrow\quad
g^2-(A-2)g+1=0.
$$

The left side of the first equation has its largest value, $1/4$, at $g=1$. Two distinct solutions therefore require $A>4$:

$$
g_\pm=\frac{A-2\pm\sqrt{A(A-4)}}2,\qquad g_+g_-=1.
$$

To identify the minimum, differentiate once more. Because $d[g/(1+g)^2]/dg=(1-g)/(1+g)^3$,

$$
\frac{d^2\ln\rho}{dt^2}
=\frac{\Delta}{\lambda^2k_BT}\frac{g(1-g)}{(1+g)^3}
=\frac{\beta}{\lambda}\frac{1-g}{1+g},
$$

where the last form uses the stationarity condition. It is positive at $g_-<1$ and negative at $g_+>1$. Solving $\gamma e^{-t/\lambda}=g_-=1/g_+$ gives

$$
t^*=\lambda\ln(\gamma g_+).
$$

For large $A$, $g_+\approx A-2$, and the first estimate is recovered to leading order. The excess barrier left at the optimum follows from $g/(1+g)=(1+g)/A$:

$$
\phi_B(t^*)-\phi_\infty=\beta\lambda k_BT(1+g_-).
$$

With $\beta\lambda$ near one and $g_-$ small, it pays to remove pinning until about one thermal energy remains. This rule assumes that all the gap states decay with thickness.

## When the layer pays

The behaviour from $t=0$ depends on the initial pinning:

- If $\gamma\le g_-$, resistance rises from the start and no layer should be used.
- If $g_-<\gamma\le g_+$, resistance falls to $t^*$, which is then the best thickness.
- If $\gamma>g_+$, resistance first rises, then falls to $t^*$, and the two candidates must be compared.

The comparison is

$$
\ln\frac{\rho(0)}{\rho(t^*)}
=\frac{\Delta}{k_BT}\left[\frac{\gamma}{1+\gamma}-\frac1{1+g_+}\right]-\beta t^*,
$$

because $g_-/(1+g_-)=1/(1+g_+)$. Provided $\gamma>g_-$, so that $t^*>0$, the layer pays when this is positive. Dividing by $\beta\lambda$ gives the condition

$$
A\left[\frac{\gamma}{1+\gamma}-\frac1{1+g_+}\right]>\ln(\gamma g_+).
$$

For $\gamma=10.86$ the threshold is $A=5.23$, above the value 4 at which a local minimum appears. Between them, a local minimum exists but the bare contact is better. If $A\le4$, $\rho$ never decreases with thickness and the bare contact is best.

## Cr/SiO$_2$/n-Si at 300 K

The following are rough typical inputs: $W=4.5$ eV, $\chi=4.05$ eV, $\phi_N=0.80$ eV, $U_c=3.1$ eV, an oxide mass of 0.4 electron masses, $D_0=3\times10^{14}$ eV$^{-1}$cm$^{-2}$ and $d_0=0.2$ nm. The donor density is $10^{16}$ cm$^{-3}$. Thus $\phi_\infty=0.45$ eV and $\Delta=0.35$ eV.

The decay formulas give $\beta=11.41$ nm$^{-1}$ and $\lambda=0.0819$ nm, so $\beta\lambda=0.9345$. With $k_BT=0.02585$ eV,

$$
A=\frac{0.35}{0.9345\times0.02585}=14.49,\qquad g_+=12.41,
$$

$$
t^*=0.0819\,\ln(10.86\times12.41)\ \text{nm}\approx0.40\ \text{nm}=4.0\ \text{Å}.
$$

Since $\gamma<g_+$, resistance falls from the start. The barrier drops from 0.770 to 0.476 eV, leaving 0.026 eV of pinning. The logarithmic gain is

$$
\frac{0.35}{0.02585}(0.9157-0.0746)-11.41\times0.4016\approx6.8,
$$

a reduction by a factor of about 900. With $\rho_0=1.135\times10^{-9}$ $\Omega\,$cm$^2$, the resistivity falls from about $1.0\times10^4$ to $11$ $\Omega\,$cm$^2$. Tunnelling costs a factor of 98, but the lower barrier more than repays it.

The size of this gain depends strongly on $\phi_N$. The bare barrier of 0.770 eV is a model value, above the roughly 0.6 eV usually reported for Cr on n-type silicon. Taking $\phi_N=0.625$ eV instead, which gives a bare barrier of 0.61 eV, cuts the gain to about 4 and moves the optimum to 0.33 nm. The factor of 900 therefore illustrates strong pinning at a high neutrality barrier and is not a prediction for a real Cr contact.

The minimum is narrow on an atomic scale. Resistance stays within twice its minimum from 0.31 to 0.53 nm. Near the minimum the thin side is steeper: there pinning returns, whereas on the thick side the slope of $\ln\rho$ cannot exceed $\beta$.

With the other parameters fixed, tripling or dividing $D_0$ by three moves the optimum by $\lambda\ln3$, to 0.49 or 0.31 nm. Heating to 398 K reduces $A$ and moves it to 0.37 nm. At 300 K, $\Delta$ must exceed about 0.13 eV for a layer to pay, with $\gamma$ and $\beta\lambda$ held fixed.

## Comparison with a fuller model

A fuller calculation matches waves at the interfaces, averages transmission over thermal energies, and includes depletion charge. An average oxide tilt is included for the current, but not for the gap-state decay. It also lets the dipole spacing grow with the layer: $d_0$ becomes $d_0+t/\varepsilon_{ox}$, with $\varepsilon_{ox}=3.9$. It uses one average silicon mass and a rough metal band depth of 7 eV, so it remains a model.

Its optimum is 0.44 nm; the closed form is 9% lower, relative to that value. The larger spacing multiplies $g$ by about $1+0.4016/(3.9\times0.2)=1.5$ near the optimum. At an unchanged target $g_-$, this shifts the thickness by about $\lambda\ln1.5=0.03$ nm, most of the difference.

The fuller resistivity at the optimum is 15 $\Omega\,$cm$^2$, and the reduction factor is about 2050 instead of 900. The factor is larger even though the final resistivity is higher, because the bare contact is also more resistive in this model, by about three times. At $t=0$ the added depletion charge can only lower the barrier, so the increase comes from wave reflection at the bare interface. Doubling the thickness and energy resolution moves the optimum by 0.0005 nm and the factor by less than 0.01%.

Wave matching uses the same oxide offset and mass, so it does not test those values. It shows that the interface prefactors are nearly constant near the optimum, so single exponentials suffice there, although a single tunnelling exponential does not extend to zero thickness, where reflection differs. Between 0.3 and 0.6 nm it gives a gap-state decay rate of 12.22 nm$^{-1}$, against $1/\lambda=12.21$ nm$^{-1}$, and a tunnelling rate of 11.28 nm$^{-1}$, against $\beta=11.41$ nm$^{-1}$.

## What a real contact changes

The mean thickness of one SiO$_2$ molecular layer, estimated from a rough density, is 0.36 nm. The optimum is therefore barely one layer, where a uniform film with bulk barrier and mass is doubtful. Lowering the oxide offset by 1 eV moves the optimum to 0.48 nm. Defect states at the oxide/silicon interface do not decay with thickness and are absent from the model. Adding a constant density to $D$, with $d_0$ fixed, lowers the gain to about 600 for $10^{12}$ eV$^{-1}$cm$^{-2}$ and to about 45 for $10^{13}$, where the excess barrier at the optimum is more than four thermal energies rather than one. Parallel momentum matters more for the current. If it is conserved, four of the six silicon valleys face much faster decay in the oxide. Counting this in the tunnelling exponent alone, with the gap-state decay unchanged and interface reflection ignored, the gain at fixed thickness falls by a factor of 5.3, to about 170. Gap states with large parallel momentum would also decay faster: if those valleys carry two thirds of $D_0$, the gain at the same thickness is about 330 and the optimum moves to about 0.31 nm. These numbers give only the scale of the effect. The doping is also far below that of typical low-resistance contacts, and 11 $\Omega\,$cm$^2$ is many orders above the roughly $10^{-8}$ $\Omega\,$cm$^2$ or less sought in advanced transistors. Even complete unpinning with no tunnelling cost would leave $\rho_0e^{0.45/0.02585}\approx0.04$ $\Omega\,$cm$^2$ here. Heavy doping adds tunnelling through the depletion region and a large depletion charge, so the present formula should not be carried over to it.

At the chosen doping, the characteristic energy for depletion-region tunnelling is 0.001 eV, well below $k_BT$, which supports thermionic emission as the main path. Tunnelling just below the barrier top can still add tens of percent to the current. The standard image-force formula for a metal directly on silicon, evaluated with the depletion field at the optimum barrier, gives a lowering of about 0.019 eV, equivalent to a factor of about two in resistivity. The oxide changes the image potential close to the interface, so this is only the scale of the correction. At the optimum thickness, the zero-bias oxide field is at most 0.65 MV/cm if the whole residual dipole drop is assigned to the oxide, well below a rough breakdown scale of 10 MV/cm. The full set of values is in the numerical output.

## Computed values

```
Temperature: 300 K
Thermal energy: 0.02585 eV
Cr work function, rough: 4.5 eV
Si electron affinity, rough: 4.05 eV
Unpinned barrier: 0.45 eV
Neutral-level barrier, rough: 0.8 eV
Removable barrier delta: 0.35 eV
Oxide conduction offset, rough: 3.1 eV
Oxide tunnelling mass, rough: 0.4 electron masses
Oxide relative permittivity, rough: 3.9
Gap-state density, rough: 3e+14 eV^-1 cm^-2
Dipole spacing, rough: 0.2 nm
Donor density: 1e+16 cm^-3
Si average mass, rough: 0.26 electron masses
Metal band depth, rough: 7 eV
Tunnelling rate beta: 11.41 nm^-1
Gap-state decay length lambda: 0.0819 nm
Product beta*lambda: 0.9345
Initial pinning gamma: 10.86
Control number A: 14.49
Larger root g_plus: 12.41
Pinning at optimum g: 0.0806
Optimum thickness: 0.4016 nm
Large-A thickness lambda*ln(gamma*A): 0.4143 nm
Molecular layer thickness, from density: 0.3566 nm
Barrier without interlayer: 0.7705 eV
Barrier at optimum: 0.4761 eV
Residual pinning at optimum: 0.02611 eV
Tunnelling penalty exp(beta*t): 97.69
Valley factor of Richardson constant: 2.106
Effective Richardson constant: 253.1 A cm^-2 K^-2
Resistivity prefactor: 1.135e-09 ohm cm^2
Contact resistivity without interlayer: 9966 ohm cm^2
Contact resistivity at optimum: 11.04 ohm cm^2
Resistance reduction factor: 902.5
Curvature of log resistance: 118.5 nm^-2
Twofold window, lower end: 0.3054 nm
Twofold window, upper end: 0.5316 nm
Payoff threshold in A: 5.232
Smallest delta that pays: 0.1264 eV
Wave-matched gap-state decay rate: 12.22 nm^-1
Wave-matched tunnelling rate: 11.28 nm^-1
Reference-model optimum: 0.44 nm
Reference-model barrier: 0.4674 eV
Reference-model resistivity: 14.84 ohm cm^2
Reference-model reduction factor: 2052
Thickness shift on refinement: 0.0005 nm
Relative gain shift on refinement: 8.4e-05
Image-force lowering: 0.0189 eV
Depletion-charge drop, upper bound: 0.0103 eV
Depletion tunnelling energy E00: 0.00106 eV
Oxide field, upper bound: 0.65 MV/cm
Gain loss if parallel momentum is kept: 5.29 times
Optimum at 398 K: 0.3735 nm
Optimum, gap-state density / 3: 0.3116 nm
Optimum, gap-state density x 3: 0.4915 nm
Optimum, oxide offset lower by 1 eV: 0.4771 nm
```
